# L-valley and Gamma-valley electrons in nondegenerate GaAs at 300 K: a numerical check

```python
"""
Equilibrium ratio of L-valley to Gamma-valley electrons in nondegenerate GaAs.

Result under test:
    n_L / n_G = (m_L / m_G)**1.5 * exp(-Delta / (kB T))
m_G, m_L : density-of-states masses; m_L covers all four L valleys together
Delta    : energy of the L minima above the Gamma minimum
Single L valley: longitudinal mass ml, transverse mass mt, and
    m_L = 4**(2/3) * (ml * mt**2)**(1/3)
Independent checks: enumeration of L points, counting of k states, sums over
k space with tilted mass tensors, and Fermi-Dirac quadrature.
"""
import itertools
import numpy as np
from scipy.constants import hbar, k as kB, m_e, e as qe
from scipy.integrate import quad
from scipy.optimize import brentq

T = 300.0
mass_G, mass_L = 0.067, 0.56            # units of m_e
delta_eV = 0.29
ml, mt = 1.9, 0.075                     # rough single-valley masses, m_e
kT = kB * T
kT_eV = kT / qe


def ratio_formula(m_upper, m_lower, gap_eV, temperature):
    return (m_upper / m_lower)**1.5 * np.exp(-gap_eV * qe / (kB * temperature))


def effective_density(mass):
    """Effective density of states in m^-3."""
    return 2 * (mass * m_e * kT / (2 * np.pi * hbar**2))**1.5


# --- number of distinct L valleys, from the reciprocal lattice of fcc ---
# L points are (+-1/2, +-1/2, +-1/2) in units of 2 pi / a; reciprocal lattice
# vectors have integer components that are all even or all odd.
valley_axes = []
for point in itertools.product((1, -1), repeat=3):
    same = False
    for known in valley_axes:
        difference = (np.array(point) - np.array(known)) // 2
        if len(set(difference % 2)) == 1:
            same = True
    if not same:
        valley_axes.append(point)
n_valleys = len(valley_axes)
assert n_valleys == 4

mass_one = (ml * mt**2)**(1 / 3)
mass_all = n_valleys**(2 / 3) * mass_one
assert abs(mass_all / mass_L - 1) < 0.02      # 0.56 is the all-valley mass
assert abs(mass_one / mass_L - 1) > 0.5       # and not the one-valley mass


# --- k-space energies of a tilted ellipsoid ---
def k_grid_energy(axis, m_long, m_trans, half_width, step, shift):
    """Energies (J) above the valley edge on a cubic k grid."""
    unit = np.array(axis, float) / np.linalg.norm(axis)
    number = int(np.ceil(half_width / step)) + 1
    line = np.arange(-number, number + 1) * step
    kx = (line + shift[0] * step)[:, None, None]
    ky = (line + shift[1] * step)[None, :, None]
    kz = (line + shift[2] * step)[None, None, :]
    along_sq = (unit[0] * kx + unit[1] * ky + unit[2] * kz)**2
    total_sq = kx**2 + ky**2 + kz**2
    return hbar**2 / (2 * m_e) * (along_sq / m_long
                                  + (total_sq - along_sq) / m_trans)


def thermal_k(mass):
    return np.sqrt(mass * m_e * kT) / hbar


# Count of states below an energy, against the scaled-sphere formula
energy_cut = 1.5 * kT
extent = np.sqrt(3 * (thermal_k(ml)**2 + 2 * thermal_k(mt)**2) / 3)
step = 0.08 * thermal_k(mt)
energies = k_grid_energy((1, 1, 1), ml, mt, 1.05 * extent, step,
                         (0.37, 0.21, 0.44))
counted = 2 * np.count_nonzero(energies < energy_cut) * (step / (2 * np.pi))**3
state_formula = ((2 * mass_one * m_e * energy_cut / hbar**2)**1.5
                 / (3 * np.pi**2))
count_error = counted / state_formula - 1
assert abs(count_error) < 0.01                # grid counting noise
del energies


# Boltzmann sums over k space, Fermi level placed at the Gamma edge
def boltzmann_sum(axis, m_long, m_trans, edge):
    width = np.sqrt((thermal_k(m_long)**2 + 2 * thermal_k(m_trans)**2) / 3)
    dk = 0.9 * thermal_k(min(m_long, m_trans))
    energy = k_grid_energy(axis, m_long, m_trans, 8 * width, dk, (0, 0, 0))
    return 2 * (dk / (2 * np.pi))**3 * np.exp(-(edge + energy) / kT).sum()


sum_G = boltzmann_sum((0, 0, 1), mass_G, mass_G, 0.0)
sum_L = sum(boltzmann_sum(axis, ml, mt, delta_eV * qe) for axis in valley_axes)
ratio_tensor_sum = sum_L / sum_G
ratio_tensor_formula = ratio_formula(mass_all, mass_G, delta_eV, T)
assert abs(sum_G / effective_density(mass_G) - 1) < 1e-6
assert abs(ratio_tensor_sum / ratio_tensor_formula - 1) < 1e-6

# --- main result ---
ratio = ratio_formula(mass_L, mass_G, delta_eV, T)
Nc_G, Nc_L = effective_density(mass_G), effective_density(mass_L)


# --- Fermi-Dirac statistics ---
def fermi_integral(eta):
    """Normalised so that it tends to exp(eta) for very negative eta."""
    value = quad(lambda t: 2 * t**2 / (1 + np.exp(t * t - eta)), 0, 8,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return 2 / np.sqrt(np.pi) * value


def fermi_ratio(density_cm3):
    """L to Gamma ratio and reduced Fermi level at a total density."""
    density = density_cm3 * 1e6
    gap = delta_eV / kT_eV

    def excess(eta):
        total = Nc_G * fermi_integral(eta) + Nc_L * fermi_integral(eta - gap)
        return np.log(total / density)

    eta = brentq(excess, -25, 5, xtol=1e-12)
    n_G = Nc_G * fermi_integral(eta)
    n_L = Nc_L * fermi_integral(eta - gap)
    return n_L / n_G, eta


for dilute in (1e10, 1e12):                   # ratio independent of density
    assert abs(fermi_ratio(dilute)[0] / ratio - 1) < 1e-5
density = 1e16                                # cm^-3
ratio_16, eta_16 = fermi_ratio(density)
ratio_17, eta_17 = fermi_ratio(1e17)
filling = density * 1e6 / Nc_G
first_order = 1 + filling / np.sqrt(8)
assert abs(ratio_16 / ratio - first_order) < 0.1 * filling**2
assert ratio_17 > ratio_16 > ratio


# --- nonparabolic valleys: E (1 + alpha E) = hbar^2 k^2 / 2m ---
def nonparabolic_factor(alpha_per_eV):
    a = alpha_per_eV * kT_eV

    def integrand(t):
        x = t * t
        return 2 * t**2 * np.sqrt(1 + a * x) * (1 + 2 * a * x) * np.exp(-x)

    return 2 / np.sqrt(np.pi) * quad(integrand, 0, 8, epsabs=0,
                                     epsrel=1e-10)[0]


alpha_G, alpha_L = 0.6, 0.5                   # rough values, 1/eV
factor_G = nonparabolic_factor(alpha_G)
factor_L = nonparabolic_factor(alpha_L)
for alpha, factor in ((alpha_G, factor_G), (alpha_L, factor_L)):
    small = alpha * kT_eV
    assert abs(factor - (1 + 15 / 4 * small)) < 4 * small**2

# --- X valleys, rough parameters ---
mass_X, delta_X = 0.85, 0.48
ratio_X = ratio_formula(mass_X, mass_G, delta_X, T)

fraction = ratio / (1 + ratio)
n_L_cm3 = fraction * density
shift_eV = 0.01


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Gamma density-of-states mass", mass_G, "m0")
show("L density-of-states mass, all valleys", mass_L, "m0")
show("L-Gamma separation", delta_eV, "eV")
show("Boltzmann constant", kB, "J/K", 7)
show("Elementary charge", qe, "C", 7)
show("Distinct L valleys found", n_valleys)
show("Rough longitudinal L mass", ml, "m0")
show("Rough transverse L mass", mt, "m0")
show("Mass of one L valley from these", mass_one, "m0")
show("Mass of all L valleys from these", mass_all, "m0")
show("State count in ellipsoid, deviation", 100 * count_error, "%", 2)
show("Ratio from k-space sum, rough tensor", ratio_tensor_sum)
show("Ratio from formula, rough tensor", ratio_tensor_formula)
show("Thermal energy kT", kT, "J", 5)
show("Thermal energy kT (converted)", kT_eV, "eV", 5)
show("Separation / kT", delta_eV / kT_eV, "", 5)
show("Mass ratio m_L/m_G", mass_L / mass_G)
show("Mass factor (m_L/m_G)^(3/2)", (mass_L / mass_G)**1.5)
show("Boltzmann factor", np.exp(-delta_eV / kT_eV))
show("RATIO n_L/n_G", ratio)
show("Gamma electrons per L electron", 1 / ratio)
show("Fraction of all electrons in L", 100 * fraction, "%", 3)
show("Effective density of states, Gamma", Nc_G / 1e6, "cm^-3")
show("Effective density of states, L", Nc_L / 1e6, "cm^-3")
show("Example electron density", density, "cm^-3")
show("L electron density, all valleys", n_L_cm3, "cm^-3", 3)
show("L electron density, each valley", n_L_cm3 / n_valleys, "cm^-3", 3)
show("Wrong ratio, valleys counted twice", n_valleys * ratio, "", 3)
show("Separation shift tried", shift_eV, "eV")
show("Ratio, separation raised by shift",
     ratio_formula(mass_L, mass_G, delta_eV + shift_eV, T), "", 3)
show("Ratio, separation lowered by shift",
     ratio_formula(mass_L, mass_G, delta_eV - shift_eV, T), "", 3)
show("(E_F - E_Gamma)/kT at 1e16 cm^-3", eta_16, "", 3)
show("Degeneracy change at 1e16 cm^-3", 100 * (ratio_16 / ratio - 1), "%", 2)
show("First-order estimate of it", 100 * (first_order - 1), "%", 2)
show("(E_F - E_Gamma)/kT at 1e17 cm^-3", eta_17, "", 3)
show("Degeneracy change at 1e17 cm^-3", 100 * (ratio_17 / ratio - 1), "%", 2)
show("Rough nonparabolicity, Gamma", alpha_G, "1/eV")
show("Rough nonparabolicity, L", alpha_L, "1/eV")
show("Ratio change, Gamma nonparabolic", 100 * (1 / factor_G - 1), "%", 2)
show("Ratio change, both nonparabolic", 100 * (factor_L / factor_G - 1),
     "%", 2)
show("Rough X density-of-states mass", mass_X, "m0")
show("Rough X-Gamma separation", delta_X, "eV")
show("Ratio n_X/n_G", ratio_X, "", 2)
show("Ratio at 400 K, same separation",
     ratio_formula(mass_L, mass_G, delta_eV, 400.0), "", 3)
show("Ratio for electrons heated to 600 K",
     ratio_formula(mass_L, mass_G, delta_eV, 600.0), "", 3)
print("checks complete")
```

Output:

```
Temperature: 300 K
Gamma density-of-states mass: 0.067 m0
L density-of-states mass, all valleys: 0.56 m0
L-Gamma separation: 0.29 eV
Boltzmann constant: 1.380649e-23 J/K
Elementary charge: 1.602177e-19 C
Distinct L valleys found: 4
Rough longitudinal L mass: 1.9 m0
Rough transverse L mass: 0.075 m0
Mass of one L valley from these: 0.2203 m0
Mass of all L valleys from these: 0.555 m0
State count in ellipsoid, deviation: 0.025 %
Ratio from k-space sum, rough tensor: 0.0003203
Ratio from formula, rough tensor: 0.0003203
Thermal energy kT: 4.1419e-21 J
Thermal energy kT (converted): 0.025852 eV
Separation / kT: 11.218
Mass ratio m_L/m_G: 8.358
Mass factor (m_L/m_G)^(3/2): 24.16
Boltzmann factor: 1.343e-05
RATIO n_L/n_G: 0.0003246
Gamma electrons per L electron: 3080
Fraction of all electrons in L: 0.0325 %
Effective density of states, Gamma: 4.352e+17 cm^-3
Effective density of states, L: 1.052e+19 cm^-3
Example electron density: 1e+16 cm^-3
L electron density, all valleys: 3.25e+12 cm^-3
L electron density, each valley: 8.11e+11 cm^-3
Wrong ratio, valleys counted twice: 0.0013
Separation shift tried: 0.01 eV
Ratio, separation raised by shift: 0.00022
Ratio, separation lowered by shift: 0.000478
(E_F - E_Gamma)/kT at 1e16 cm^-3: -3.77
Degeneracy change at 1e16 cm^-3: 0.82 %
First-order estimate of it: 0.81 %
(E_F - E_Gamma)/kT at 1e17 cm^-3: -1.39
Degeneracy change at 1e17 cm^-3: 8.4 %
Rough nonparabolicity, Gamma: 0.6 1/eV
Rough nonparabolicity, L: 0.5 1/eV
Ratio change, Gamma nonparabolic: -5.6 %
Ratio change, both nonparabolic: -0.94 %
Rough X density-of-states mass: 0.85 m0
Rough X-Gamma separation: 0.48 eV
Ratio n_X/n_G: 3.9e-07
Ratio at 400 K, same separation: 0.00536
Ratio for electrons heated to 600 K: 0.0886
checks complete
```
